**Hydrogen permeation: from square-root to linear pressure dependence**

For a membrane with vacuum at the exit, the program tests the relation $p=J^2/G^2+2J^{3/2}/(G\sqrt{k_2})+J(1/k_1+1/k_2)$. Here $J$ is the flux of H$_2$ molecules, $p$ the feed pressure, $k_1$ and $k_2$ the dissociation rates per pressure at the feed and exit faces, and $G=DK/(2L)$, with diffusivity $D$, Sieverts constant $K$ and thickness $L$. It asserts that time-dependent diffusion with nonlinear surface rates, run to steady state, obeys this relation in five cases. A separate root search on the flux balances tests the local exponent, both limiting laws, the closed form for a clean exit, and the effects of thickness and foil reversal. Sieverts' square root is tested by explicit counting of gas and lattice states, and the impingement rate by integration over the Maxwell distribution. For a 100 µm copper foil at 700 K with a fouled feed face, the output shows a crossover pressure of about 1.3 Torr. The exponent falls from 0.999 at 0.001 Torr to 0.51 at 760 Torr. The material data are rough values, and the sticking probability of the fouled face is a chosen one.

## Numerical check

```python
"""Hydrogen permeation through a metal membrane: square-root or linear in pressure.

Result under test, for vacuum at the exit:
    p = J^2/G^2 + 2 J^(3/2)/(G sqrt(k_out)) + J (1/k_in + 1/k_out)
J: steady flux of H2 molecules; p: feed pressure; G = D K/(2 L);
D: diffusivity of H atoms; K: Sieverts constant, c = K sqrt(p) at equilibrium;
L: thickness; k_in, k_out: dissociation rate per pressure at feed and exit faces.
Recombination at a face is (k/K^2) c^2, c being the atom concentration there.
Units in the program: cm, s, Torr, K, eV, particle numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

# Rough typical or chosen inputs for hydrogen in an fcc copper foil
temperature = 700.0
diffusivity = 1.5e-5
sieverts = 1.4e16
thickness = 0.01
sticking_fouled = 1e-8
sticking_clean = 1e-4
lattice_parameter = 3.61e-8
segregation_energy = 0.60
permeability_energy = 0.80
dissociation_energy = 0.50
back_pressure = 1e-6
grain_size = 20e-4
boundary_width = 0.5e-7

torr = const.atm / 760.0
kT_joule = const.k * temperature
kT_ev = kT_joule / const.e
mass_h2 = 2 * (const.m_p + const.m_e)
impingement = torr / np.sqrt(2 * np.pi * mass_h2 * kT_joule) * 1e-4
k_fouled = sticking_fouled * impingement
k_clean = sticking_clean * impingement
site_density = 4 / lattice_parameter**3
G = diffusivity * sieverts / (2 * thickness)
p_cross = (G / k_fouled)**2


def solve_balances(p_in, k_in=k_fouled, k_out=k_clean, p_out=0.0,
                   length=thickness, D=diffusivity, blocking=False):
    """Root search on the raw rates; returns flux and feed-side concentration."""
    def free_pairs(c):
        if not blocking:
            return 1.0
        ratio = c / site_density * np.exp(segregation_energy / kT_ev)
        return 1 / (1 + ratio)**2

    def state(u):
        c_out = sieverts * u
        flux = free_pairs(c_out) * (k_out / sieverts**2 * c_out**2
                                   - k_out * p_out)
        c_in = c_out + 2 * length * flux / D
        return flux, c_in

    def mismatch(u):
        flux, c_in = state(u)
        entry = free_pairs(c_in) * (k_in * p_in
                                   - k_in / sieverts**2 * c_in**2)
        return entry - flux

    root = brentq(mismatch, np.sqrt(p_out), np.sqrt(p_in),
                  xtol=1e-18, rtol=1e-14, maxiter=500)
    return state(root)


def pressure_terms(J, k_in=k_fouled, k_out=k_clean):
    """Bulk, mixed and surface terms of the derived pressure sum."""
    return np.array([J**2 / G**2, 2 * J**1.5 / (G * np.sqrt(k_out)),
                     J * (1 / k_in + 1 / k_out)])


def local_exponent(p, **options):
    """Logarithmic slope of the flux by central differences."""
    step = 1e-3
    upper = solve_balances(p * np.exp(step), **options)[0]
    lower = solve_balances(p * np.exp(-step), **options)[0]
    return np.log(upper / lower) / (2 * step)


# Sieverts' square root from explicit counting of gas and lattice states
def counted_equilibrium(total_atoms, sites=1e8, gas_weight=1e14):
    molecules = np.arange(total_atoms // 2 + 1, dtype=float)
    dissolved = total_atoms - 2 * molecules
    log_weight = (molecules * np.log(gas_weight) - gammaln(molecules + 1)
                  + gammaln(sites + 1) - gammaln(sites - dissolved + 1)
                  - gammaln(dissolved + 1))
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    return weight @ molecules, weight @ dissolved


gas_a, solid_a = counted_equilibrium(21000)
gas_b, solid_b = counted_equilibrium(2010000)
sieverts_slope = np.log(solid_b / solid_a) / np.log(gas_b / gas_a)
assert abs(sieverts_slope - 0.5) < 1e-3

# Impingement rate from the Maxwell velocity distribution
v_scale = np.sqrt(kT_joule / mass_h2)
mean_inward = v_scale * quad(
    lambda x: x * np.exp(-x**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert np.isclose(torr / kT_joule * mean_inward * 1e-4, impingement, rtol=1e-8)


# Diffusion in time, started from an empty foil and run to steady state
def transient_flux(p, k_in, k_out, cells=30):
    c_ref = sieverts * np.sqrt(p)
    h = thickness / cells

    def rate(t, u):
        c = u * c_ref
        atom_flux = diffusivity * (c[:-1] - c[1:]) / h
        entry = 2 * (k_in * p - k_in / sieverts**2 * c[0]**2)
        leaving = 2 * k_out / sieverts**2 * c[-1]**2
        change = np.empty_like(c)
        change[0] = (entry - atom_flux[0]) / (h / 2)
        change[1:-1] = (atom_flux[:-1] - atom_flux[1:]) / h
        change[-1] = (atom_flux[-1] - leaving) / (h / 2)
        return change / c_ref

    end_time = 60 * thickness**2 / diffusivity
    run = solve_ivp(rate, (0, end_time), np.zeros(cells + 1), method="BDF",
                    rtol=1e-8, atol=1e-12)
    assert run.success
    c_end = run.y[:, -1] * c_ref
    entered = k_in * p - k_in / sieverts**2 * c_end[0]**2
    left = k_out / sieverts**2 * c_end[-1]**2
    assert np.isclose(entered, left, rtol=1e-4)
    return left


transient_error = 0.0
for p, k_in, k_out in [(0.01, k_fouled, k_clean), (1.0, k_fouled, k_clean),
                       (100.0, k_fouled, k_clean), (1.0, k_fouled, k_fouled),
                       (10.0, k_clean, k_fouled)]:
    J = transient_flux(p, k_in, k_out)
    error = abs(pressure_terms(J, k_in, k_out).sum() / p - 1)
    transient_error = max(transient_error, error)
assert transient_error < 1e-4

# Exponent as a weighted mean, its bounds and its steady fall with pressure
for k_in, k_out in [(k_fouled, k_clean), (k_fouled, k_fouled),
                    (k_clean, k_fouled)]:
    slopes = []
    for p in p_cross * np.logspace(-4, 4, 25):
        J = solve_balances(p, k_in, k_out)[0]
        terms = pressure_terms(J, k_in, k_out)
        predicted = terms.sum() / (terms @ np.array([2, 1.5, 1]))
        slope = local_exponent(p, k_in=k_in, k_out=k_out)
        assert abs(slope - predicted) < 1e-5
        slopes.append(slope)
    assert np.all(np.diff(slopes) < 0) and 0.5 < slopes[-1] < slopes[0] < 1

# Both limiting laws, with and without gas at the exit
for p_out_fraction in (0.0, 0.3):
    p = 1e-8 * p_cross
    J = solve_balances(p, k_fouled, 3 * k_fouled, p_out_fraction * p)[0]
    assert np.isclose(J, 0.75 * k_fouled * p * (1 - p_out_fraction), rtol=1e-3)
    p = 1e12 * p_cross
    J = solve_balances(p, k_fouled, 3 * k_fouled, p_out_fraction * p)[0]
    assert np.isclose(J, G * np.sqrt(p) * (1 - np.sqrt(p_out_fraction)),
                      rtol=2e-3)

# General relation with gas on both sides
J = solve_balances(5.0, k_fouled, 3 * k_fouled, 0.7)[0]
assert np.isclose((J / G + np.sqrt(0.7 + J / (3 * k_fouled)))**2,
                  5.0 - J / k_fouled, rtol=1e-9)


# Closed form for a perfectly clean exit
def clean_exit_flux(p):
    return G**2 / (2 * k_fouled) * (np.sqrt(1 + 4 * p / p_cross) - 1)


for p in p_cross * np.array([0.01, 1, 100]):
    J = solve_balances(p, k_out=1e10 * k_fouled)[0]
    assert np.isclose(J, clean_exit_flux(p), rtol=1e-4)
exponent_cross = local_exponent(p_cross, k_out=1e10 * k_fouled)
exponent_three_quarters = local_exponent(0.75 * p_cross, k_out=1e10 * k_fouled)
assert abs(exponent_three_quarters - 0.75) < 1e-4
assert abs(exponent_cross - (0.5 + np.sqrt(5) / 10)) < 1e-4

# Effects of thickness and foil reversal on the flux, for uniform faces
thick_low = (solve_balances(1e-3, length=2 * thickness)[0]
             / solve_balances(1e-3)[0])
thick_high = (solve_balances(760.0, length=2 * thickness)[0]
              / solve_balances(760.0)[0])
assert thick_low > 0.99 and abs(thick_high - 0.5) < 0.03


def reversal_ratio(p):
    return solve_balances(p, k_clean, k_fouled)[0] / solve_balances(p)[0]


reverse_low = reversal_ratio(1e-6 * p_cross)
reverse_cross = reversal_ratio(p_cross)
assert abs(reverse_low - 1) < 5e-3 and reverse_cross < 0.7

# Thickness at which the fouled foil crosses over at atmospheric pressure
cross_thickness = diffusivity * sieverts / (2 * k_fouled * np.sqrt(760.0))
thin_exponent = local_exponent(760.0, length=cross_thickness)
assert abs(thin_exponent - exponent_cross) < 0.01

# Worked example and the size of neglected effects
pressures = np.array([1e-3, 1e-2, 0.1, 1, 10, 100, 760])
rows = []
for p in pressures:
    J, c_in = solve_balances(p)
    rows.append((p, J, c_in / (sieverts * np.sqrt(p)), local_exponent(p),
                 pressure_terms(J)[0] / p))
fluxes = np.array([row[1] for row in rows])
exit_effect = max(abs(clean_exit_flux(pressures) / fluxes - 1))
blocked = np.array([solve_balances(p, blocking=True)[0] for p in pressures])
blocking_effect = max(abs(blocked / fluxes - 1))
backed = np.array([solve_balances(p, p_out=back_pressure)[0]
                   for p in pressures])
back_effect = max(abs(backed / fluxes - 1))
assert max(exit_effect, blocking_effect, back_effect) < 0.05

c_atm = solve_balances(760.0, blocking=True)[1]
site_ratio = c_atm / site_density * np.exp(segregation_energy / kT_ev)
coverage = site_ratio / (1 + site_ratio)
warmer = temperature + 10
inverse_change = (1 / temperature - 1 / warmer) * const.e / const.k
bulk_factor = np.exp(permeability_energy * inverse_change)
surface_factor = (np.exp(dissociation_energy * inverse_change)
                  * np.sqrt(temperature / warmer))
warm = np.array([solve_balances(p, k_fouled * surface_factor,
                                k_clean * surface_factor,
                                D=diffusivity * bulk_factor)[0]
                 for p in pressures])
warm_effect = warm / fluxes - 1
boundary_fraction = 2 * boundary_width / grain_size

print(f"temperature: {temperature:.0f} K")
print(f"foil thickness L: {thickness * 1e4:.0f} um")
print(f"diffusivity D (rough): {diffusivity:.2e} cm2/s")
print(f"Sieverts constant K (rough): {sieverts:.2e} H/(cm3 Torr^0.5)")
print(f"sticking, fouled feed face (chosen): {sticking_fouled:.1e}")
print(f"sticking, clean exit face (rough): {sticking_clean:.1e}")
print(f"impingement per pressure: {impingement:.3e} H2/(cm2 s Torr)")
print(f"k, fouled feed face: {k_fouled:.3e} H2/(cm2 s Torr)")
print(f"k, clean exit face: {k_clean:.3e} H2/(cm2 s Torr)")
print(f"bulk conductance G: {G:.3e} H2/(cm2 s Torr^0.5)")
print(f"crossover pressure p*: {p_cross:.3f} Torr = {p_cross*torr:.1f} Pa")
print(f"(G/k)^2 with clean-face k: {(G / k_clean)**2:.2e} Torr")
print(f"exponent, both faces clean, 1e-3 Torr: "
      f"{local_exponent(1e-3, k_in=k_clean):.3f}")
print("p (Torr) | J (H2/cm2/s) | c_in/(K sqrt p) | exponent | bulk share")
for p, J, saturation, slope, share in rows:
    print(f"{p:8.3g} | {J:.3e} | {saturation:.4f} | {slope:.4f} | {share:.4f}")
print(f"counted Sieverts exponent: {sieverts_slope:.4f}")
print(f"largest pressure error, transient test: {transient_error:.1e}")
print(f"exponent at p*, perfectly clean exit: {exponent_cross:.4f}")
print(f"exponent at 0.75 p*, same foil: {exponent_three_quarters:.4f}")
print(f"J(2L)/J(L) at 1e-3 Torr: {thick_low:.4f}")
print(f"J(2L)/J(L) at 760 Torr: {thick_high:.4f}")
print(f"reversed/original flux at 1e-6 p*: {reverse_low:.4f}")
print(f"reversed/original flux at p*: {reverse_cross:.4f}")
print(f"crossover thickness at 760 Torr: {cross_thickness * 1e4:.2f} um")
print(f"exponent at that thickness: {thin_exponent:.4f}")
print("Effects on flux, largest over the table unless stated:")
print(f"finite exit recombination rate: {100 * exit_effect:.2f} %")
print(f"segregation energy (rough): {segregation_energy:.2f} eV")
print(f"feed-face coverage at 760 Torr: {coverage:.3f}")
print(f"surface site blocking: {100 * blocking_effect:.2f} %")
print(f"back pressure of {back_pressure:.0e} Torr: {100*back_effect:.3f} %")
print(f"permeability energy (rough): {permeability_energy:.2f} eV")
print(f"dissociation energy (rough): {dissociation_energy:.2f} eV")
print(f"10 K hotter, flux at 1e-3 Torr: {100 * warm_effect[0]:+.1f} %")
print(f"10 K hotter, flux at 760 Torr: {100 * warm_effect[-1]:+.1f} %")
print(f"H per Cu at feed side, 760 Torr: {c_atm / site_density:.2e}")
print(f"grain size (chosen): {grain_size * 1e4:.0f} um")
print(f"boundary width (rough): {boundary_width * 1e7:.1f} nm")
print(f"grain-boundary area fraction: {boundary_fraction:.1e}")
print(f"boundary/bulk permeability ratio adding 10 % to G: "
      f"{0.1 / boundary_fraction:.0f}")
print("done: every assertion held")
```

Running it gives:

```
temperature: 700 K
foil thickness L: 100 um
diffusivity D (rough): 1.50e-05 cm2/s
Sieverts constant K (rough): 1.40e+16 H/(cm3 Torr^0.5)
sticking, fouled feed face (chosen): 1.0e-08
sticking, clean exit face (rough): 1.0e-04
impingement per pressure: 9.352e+20 H2/(cm2 s Torr)
k, fouled feed face: 9.352e+12 H2/(cm2 s Torr)
k, clean exit face: 9.352e+16 H2/(cm2 s Torr)
bulk conductance G: 1.050e+13 H2/(cm2 s Torr^0.5)
crossover pressure p*: 1.261 Torr = 168.1 Pa
(G/k)^2 with clean-face k: 1.26e-08 Torr
exponent, both faces clean, 1e-3 Torr: 0.516
p (Torr) | J (H2/cm2/s) | c_in/(K sqrt p) | exponent | bulk share
   0.001 | 9.338e+09 | 0.0381 | 0.9989 | 0.0008
    0.01 | 9.262e+10 | 0.0982 | 0.9914 | 0.0078
     0.1 | 8.667e+11 | 0.2706 | 0.9340 | 0.0681
       1 | 6.103e+12 | 0.5894 | 0.7448 | 0.3379
      10 | 2.768e+13 | 0.8391 | 0.5884 | 0.6949
     100 | 9.895e+13 | 0.9456 | 0.5288 | 0.8881
     760 | 2.831e+14 | 0.9799 | 0.5107 | 0.9563
counted Sieverts exponent: 0.5000
largest pressure error, transient test: 9.2e-13
exponent at p*, perfectly clean exit: 0.7236
exponent at 0.75 p*, same foil: 0.7500
J(2L)/J(L) at 1e-3 Torr: 0.9971
J(2L)/J(L) at 760 Torr: 0.5054
reversed/original flux at 1e-6 p*: 0.9980
reversed/original flux at p*: 0.6224
crossover thickness at 760 Torr: 4.07 um
exponent at that thickness: 0.7239
Effects on flux, largest over the table unless stated:
finite exit recombination rate: 0.71 %
segregation energy (rough): 0.60 eV
feed-face coverage at 760 Torr: 0.085
surface site blocking: 0.39 %
back pressure of 1e-06 Torr: 0.230 %
permeability energy (rough): 0.80 eV
dissociation energy (rough): 0.50 eV
10 K hotter, flux at 1e-3 Torr: +11.6 %
10 K hotter, flux at 760 Torr: +20.3 %
H per Cu at feed side, 760 Torr: 4.43e-06
grain size (chosen): 20 um
boundary width (rough): 0.5 nm
grain-boundary area fraction: 5.0e-05
boundary/bulk permeability ratio adding 10 % to G: 2000
done: every assertion held
```
